The magnetisation of a spin-1 dot at zero temperature: from two lead orbitals to the Wiener–Hopf solution

1. The model

Take a model of a two-electron GaAs dot whose electrons are assumed to be locked into a spin S = 1. One channel of a lead couples to it through the exchange J S·s, where s is the electron spin at the contact and J > 0 is antiferromagnetic. We set ħ = 1 and the temperature to zero. Dot and lead have the same g factor, and B denotes the Zeeman energy, |g|μ_B times the magnetic field. The field adds −Bm to the Hamiltonian, where m is the z component of the total spin.

The impurity magnetisation M is the ground-state value of m minus its value for the lead without the dot, at the same B > 0.

Stop and predict: can a lead with finitely many orbitals give a smooth curve M(B)?

It cannot. Since m commutes with the Hamiltonian, each level is a straight line in B, and M changes in steps where levels cross. We shall therefore average over the steps before comparing with a continuous lead.

A single orbital without spin is empty or full and cannot be polarised. The smallest lead with a spinless ground state and a step of its own thus has two orbitals and two electrons. With hopping t > 0 and the dot attached to orbital 1,

H = −t Σ_σ (c†_1σ c_2σ + c†_2σ c_1σ) + J S·s₁ − Bm.   (1)

The lead alone has the one-electron levels ±t. Its singlet at −2t crosses its lowest triplet state, at −B, when B = 2t. A ladder of levels ±t, ±3t, … would have steps at B = 2t, 6t, …, so one period is the window 0 < B < 4t. We write ⟨M⟩ for the average of M over this window. Each level has weight 1/2 on orbital 1 and the spacing is 2t, so we define the density of states per spin at the contact as ρ = 1/(4t).

2. Solving the eighteen states

Stop and predict: with t = 0, B = 0 and one electron on orbital 1, what spin do that electron and the dot form?

For a combined spin j, S·s₁ = [j(j + 1) − S(S + 1) − 3/4]/2. This equals −(S + 1)/2 for j = S − 1/2 and S/2 for j = S + 1/2. The electron therefore removes half a unit of spin. For S = 1 there is a doublet at −J, the residual spin 1/2, and a quartet at J/2.

Now restore the hopping, still at B = 0. The two electrons have six states: a triplet, a singlet with one electron on each orbital, and two singlets with both on the same orbital. With the dot this makes eighteen states.

The Pauli principle blocks hopping in the triplet, which combines with the dot to total spin 2, 1 or 0. Spin 2 must be built from the quartet and the second electron, so its energy is J/2. Spin 0 must be built from the doublet, so its energy is −J.

The other twelve states form four spin-1 multiplets. The odd combination of the doubly occupied singlets decouples, with energy 0. The even combination hops to the singly occupied singlet with amplitude −2t. In that singlet the electron on orbital 1 is unpolarised and independent of the dot, so it falls in the doublet with probability 2/6 and in the quartet with probability 4/6. In the basis (even combination, doublet, quartet), with suitable phases, H has the rows

( 0,   −2t√(1/3),   −2t√(2/3) )
( −2t√(1/3),   −J,   0 )
( −2t√(2/3),   0,   J/2 ).

Its characteristic polynomial is

P(E) = (E + J/2)(E² − 4t²) − J²E/2.   (2)

The trigonometric solution of the cubic gives the lowest root,

E₀ = −J/6 − (R/3) cos{(1/3) arccos[2J(5J² − 72t²)/R³]},   R = √(7J² + 48t²).   (3)

Stop and predict: for J ≫ t, does the residual spin lie parallel or antiparallel to the electron on orbital 2?

We have P(−J) = 2t²J > 0, while P is negative for large negative E. Hence E₀ < −J: spin 1 lies below spin 0, and the two spins are parallel. To second order in t, the matrix gives E₀ + J = −4t²/(3J). For two spins 1/2 with exchange J′, the triplet energy minus the singlet energy is J′, so to this order

J′ = −4t²/(3J).   (4)

Strong antiferromagnetic exchange leaves a weak ferromagnetic one behind.

3. The magnetisation of the cluster

Stop and predict: does the dot advance or delay the step of the lead?

The lowest spin-1 level, E₀ − B, meets the lowest spin-2 level, J/2 − 2B, at

B₁ = J/2 − E₀.

The ground singlet of the lead has zero mean exchange energy, so the variational principle gives E₀ ≤ −2t. Thus B₁ > 2t, and the step is delayed. M equals 1 below 2t, 0 between 2t and B₁, and 1 above B₁. Its average is

⟨M⟩ = 1 − min(B₁ − 2t, 2t)/(4t).   (5)

For J ≪ t, equation (2) gives E₀ = −2t + O(J²), so the delay is J/2 to first order. For general S the fully polarised state has exchange energy JS/2, and the singlet again has no first-order shift. The delay is then JS/2, and for weak exchange of either sign

⟨M⟩ = S(1 − ρJ/2) + O(J²).   (6)

Return to S = 1 and increase J. By the Hellmann–Feynman theorem dE₀/dJ is the mean of S·s₁, which is at most 1/2, so B₁ does not decrease. It reaches 4t when P(J/2 − 4t) = 0, that is, when 3J² − 28Jt + 48t² = 0. The root compatible with E₀ < −J is J = (14 − 2√13)t/3 = 2.26 t. From there on ⟨M⟩ = 1/2, which is S − 1/2.

With an assumed hopping t = 0.1 meV, equations (3) and (5) give:

J/t;   E₀ (meV);   B₁ (meV);   ⟨M⟩
1/2;   -0.2035;   0.2285;   0.929
1;   -0.2157;   0.2657;   0.836
2;   -0.2681;   0.3681;   0.580
4;   -0.4340;   0.6340;   0.500
10;   -1.0134;   1.5134;   0.500

In the last row E₀ + J = −0.0134 meV, against J′ = −0.0133 meV from (4).

Stop and predict: if the residual spin is coupled by J′ to a fresh pair of orbitals, is its magnetisation above or below S − 1/2?

Apply (6) with S − 1/2 in place of S and J′ in place of J. The result, (S − 1/2)(1 − ρJ′/2), lies above S − 1/2 because J′ < 0. We now test both signs, below S and above S − 1/2, against a continuous lead.

4. The continuous lead

Our premise is the Bethe-ansatz solution for an infinitely long single channel with linear dispersion, with B and the Kondo energy T_H far below the bandwidth. It describes the ground state by real rapidities x, each standing for one reversed spin. We place the origin so that they are occupied for x < 0 and empty for x > 0. Let r(k) and h(k) be the Fourier transforms, ∫dx exp(ikx)(…), of the dot's contributions to the densities of occupied and of empty rapidities. The Bethe equations then read

[1 + exp(−2π|k|)] r(k) + h(k) = exp(2ikL − 2πS|k|),   (7)

with L = ln(B/T_H) and M = S − r(0). The source on the right is centred at x = 2L, so our convention makes T_H the value of B at which it sits on the boundary x = 0. At k = 0, equation (7) gives 2r(0) + h(0) = 1, and therefore

M = S − 1/2 + h(0)/2.

Stop and predict: what lets one equation fix two unknown functions?

The two densities live on opposite half-lines. Hence h is analytic in the upper half of the k plane and r in the lower half. The Wiener–Hopf method separates them by factorising the coefficient of r. Define

G(z) = Γ(1/2 + z) exp(z − z ln z)/√(2π),   (8)

with the cut along the negative real axis. For Re z > 0 this function is analytic and has no zeros. It has G(0) = 1/√2 and tends to 1 at large |z| by Stirling's formula. For real k, the reflection formula Γ(1/2 + ik)Γ(1/2 − ik) = π/cosh πk gives

G(ik) G(−ik) = 1/[1 + exp(−2π|k|)].

Multiplying (7) by G(−ik) yields

r(k)/G(ik) + G(−ik) h(k) = G(−ik) exp(2ikL − 2πS|k|).

The first term is analytic below the real axis, the second above it, and both vanish at infinity. Cauchy's integral along the real axis picks out the second:

G(−ik) h(k) = [1/(2πi)] ∫ dq G(−iq) exp(2iqL − 2πS|q|)/(q − k − i0).

Set k = 0 and split 1/(q − i0) into its principal value and iπδ(q). The delta function contributes 1/2 to h(0). Pairing q with −q in the rest gives, for either sign of L,

M = S − 1/4 + [1/(π√2)] ∫₀^∞ (dq/q) exp(−2πSq) Im[G(−iq) exp(2iqL)].   (9)

5. High and low fields

Stop and predict: how can one integral tend to S at high field and to S − 1/2 at low field?

The sign of L decides in which half-plane exp(2iqL) decays. For L > 0, fold the contour of the Cauchy integral around the positive imaginary axis, q = iu. The pole at q = i0 contributes 1 to h(0). The jump of exp(−2πS|q|), continued from the two sides, supplies the rest:

M = S − [1/(π√2)] ∫₀^∞ (du/u) sin(2πSu) G(u) exp(−2Lu).   (10)

For L < 0, write G(−iq) = exp(π|q|)/[2 cosh(πq) G(iq)], which turns S into S − 1/2 in the exponent. Fold the contour around the negative imaginary axis, q = −iu. The pole at i0 now stays outside, and 1/cosh πq has poles at uₙ = n + 1/2 with n = 0, 1, 2, …. With PV denoting the principal value,

M = S − 1/2 + (A + C)/(2π√2),   (11)

A = PV ∫₀^∞ (du/u) sin[(2S − 1)πu] exp(−2|L|u)/[G(u) cos πu],

C = Σₙ (−1)ⁿ cos[(2S − 1)πuₙ] (B/T_H)²ⁿ⁺¹/[uₙ G(uₙ)].

Stop and predict: which of A and C survives for S = 1/2, and which for S = 1?

For S = 1/2 the sine vanishes, so A = 0. M is then an odd power series in B for B < T_H, and its n = 0 term gives

M = χB + O(B³),   χ = 1/[√(2πe) T_H] = 0.242/T_H,

where e is the base of natural logarithms. For S = 1 every cosine in C vanishes, and the integral A remains.

At large |L| the exponential confines the integrals in (10) and (11) to small u. There, with Euler's constant γ,

√2 G(u) = 1 + u(1 − γ − 2 ln 2 − ln u) + O(u² ln²u).

Integrated against exp(−2|L|u), the functions 1, u and u ln u give 1/(2|L|), 1/(4L²) and [1 − γ − ln(2|L|)]/(4L²). Both limits then take one form:

M = S_eff [1 − 1/(2L) − ln(|L|/2)/(4L²) + O(ln²|L|/|L|³)].   (12)

Here S_eff = S for B ≫ T_H, and S_eff = S − 1/2 for B ≪ T_H and S > 1/2. Defining L with T_H/√2 in place of T_H would turn ln(|L|/2) into ln|L| at this order. At low field L is negative, so the leading terms are

M ≈ (S − 1/2)[1 + 1/(2 ln(T_H/B))].

6. Numbers and comparison

Numerical integration of (9) gives the following values, listed with the expansion (12) for S = 1.

L;   B/T_H;   M for S = 1;   expansion (12);   M for S = 1/2
−8;   3.35 × 10⁻⁴;   0.5291;   0.5285;   8.12 × 10⁻⁵
−4;   0.0183;   0.5597;   0.5571;   0.00443
−2;   0.135;   0.6082;   0.6250;   0.0326
0;   1;   0.7071;   undefined;   0.192
2;   7.39;   0.8146;   0.7500;   0.374
4;   54.6;   0.8793;   0.8642;   0.431
8;   2980;   0.9342;   0.9321;   0.466

At L = ±8 the expansion agrees with (9) to within one percent. For an assumed |g| = 0.4 and an assumed T_H = 0.002 meV, the model dot has L = 0 in a field of 0.0864 T. Its magnetisation rises from 0.560 at 0.00158 T to 0.879 at 4.72 T.

Stop and predict: what must replace ρJ for the cluster result (6) to reproduce (12)?

To leading order the replacement is ρJ → 1/L. Above T_H this coupling is positive and acts on the full spin S. The cluster with J = t/2 has ρJ = 1/8 and ⟨M⟩ = 0.929, and the continuous lead at L = 8 has M = 0.934. Below T_H the coupling 1/L is negative, like J′ in (4), and acts on the residual spin S − 1/2.

The eighteen states, together with (6) applied to the residual spin on a fresh pair of orbitals, thus give the two limiting values, the spin that multiplies each correction and the sign of each correction. The continuous lead adds the dependence of the coupling on the field, 1/ln(B/T_H). For S = 1/2 no residual spin is left for that coupling to act on, and M vanishes as χB. For the spin-1 dot the residual spin is 1/2, and M approaches 1/2 from above as 1/2 + 1/(4 ln(T_H/B)).